# Where the Thermionic-Field Current Through a Schottky Barrier Peaks in Energy: verification in Python

```python
# Result under test: electrons crossing a depletion barrier
#   phi(x) = V (1 - x/W)^2
# by thermionic-field emission have a one-way current per unit normal energy,
# T(E) exp(-E/kT), that peaks at E_m = V / cosh^2(E00/kT).
# E: normal energy above the bulk conduction edge (eV); V: band bending (eV);
# W: depletion width (nm); E00 = (q hbar/2) sqrt(N/(m eps)) (eV);
# N: doping (cm^-3); m: normal mass; eps: permittivity; T(E): transmission;
# zeta: Fermi level minus bulk conduction edge (eV); kT: thermal energy (eV).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, hbar, m0 = sc.e, sc.hbar, sc.m_e
eps_r = 11.7
eps = eps_r * sc.epsilon_0
m_t, m_l = 0.19, 0.92           # silicon valley masses, rough
barrier = 0.65                  # metal Fermi level to barrier top, eV
H2M = hbar**2 / (2 * m0) / q * 1e18   # hbar^2/2m0 in eV nm^2


def thermal(temp):
    return sc.k * temp / q


def e00_of(N, m):
    return hbar / 2 * np.sqrt(N * 1e6 / (m * m0 * eps))


def width_of(N, V):
    return np.sqrt(2 * eps * V / (q * N * 1e6)) * 1e9


def fermi_level(N, temp):
    m_dos = 6**(2 / 3) * (m_l * m_t**2)**(1 / 3)
    Nc = 2 * (m_dos * m0 * sc.k * temp / (2 * np.pi * hbar**2))**1.5 * 1e-6

    def excess(eta):
        val = quad(lambda u: 2 * u * u * expit(eta - u * u), 0, 9)[0]
        return 2 / np.sqrt(np.pi) * val - N / Nc
    return thermal(temp) * brentq(excess, -15, 20)


def theta(E, V, e00):
    s = np.clip(np.asarray(E) / V, 1e-15, 1.0)
    return V / e00 * (np.sqrt(1 - s) - s * np.arccosh(1 / np.sqrt(s)))


def theta_quadrature(E, V, N, m):
    # twice the integral of the decay constant over the forbidden region
    W = width_of(N, V)
    end = W * (1 - np.sqrt(E / V))

    def decay(x):
        return np.sqrt(max(V * (1 - x / W)**2 - E, 0.0) * m / H2M)
    return 2 * quad(decay, 0, end, epsabs=1e-11, epsrel=1e-11, limit=200)[0]


def peak_formula(V, e00, kT):
    return V / np.cosh(e00 / kT)**2


def maximum(log_density, low, high):
    return minimize_scalar(lambda E: -log_density(E), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-9}).x


def grid_peak(E, log_density):
    i = int(np.argmax(log_density))
    assert 0 < i < len(E) - 1
    a, b, c = log_density[i - 1:i + 2]
    return E[i] + 0.5 * (E[1] - E[0]) * (a - c) / (a - 2 * b + c)


# ---- worked example
N, temp = 5e18, 300.0
kT = thermal(temp)
zeta = fermi_level(N, temp)
V = barrier + zeta
W = width_of(N, V)
e00 = e00_of(N, m_t)
a = e00 / kT
E_m = peak_formula(V, e00, kT)
sigma = np.sqrt(2 * e00 * E_m * np.tanh(a))
E0 = e00 / np.tanh(a)
theta_m = float(theta(E_m, V, e00))

# ---- peak position from direct quadrature, many dopings and temperatures
worst = 0.0
for dop in (1e18, 5e18, 1e19, 2e19):
    for t in (250.0, 300.0, 400.0):
        k = thermal(t)
        found = maximum(lambda E: -theta_quadrature(E, V, dop, m_t) - E / k,
                        1e-4, V - 1e-6)
        worst = max(worst, abs(found - peak_formula(V, e00_of(dop, m_t), k)))
assert worst < 1e-4

# ---- closed action, total exponent and width against quadrature
for frac in (0.05, 0.3, 0.8):
    num = theta_quadrature(frac * V, V, N, m_t)
    assert abs(num / theta(frac * V, V, e00) - 1) < 1e-6
exponent = theta_quadrature(E_m, V, N, m_t) + E_m / kT
assert abs(exponent / (V / E0) - 1) < 1e-6
h = 0.005
curv = (theta_quadrature(E_m + h, V, N, m_t)
        - 2 * theta_quadrature(E_m, V, N, m_t)
        + theta_quadrature(E_m - h, V, N, m_t)) / h**2
assert abs(curv * sigma**2 - 1) < 2e-3   # finite-difference error

# ---- one-way current, conductance and contact resistivity
m_par = 4 * np.sqrt(m_l * m_t)           # four valleys, transverse masses
A_star = 4 * np.pi * q * m0 * sc.k**2 / sc.h**3 * m_par * 1e-4
E = np.linspace(1e-7, V + 1.0, 80001)
trans = np.exp(-theta(E, V, e00))
scale = A_star * temp**2 / kT
J0 = scale * trapezoid(trans * np.exp((zeta - E) / kT), E)
J0_gauss = scale * np.exp(zeta / kT - V / E0) * np.sqrt(2 * np.pi) * sigma
assert abs(J0_gauss / J0 - 1) < 0.10     # peak is only about 2 widths from edge
V_big = 16 * V
E_big = np.linspace(1e-7, V_big, 80001)
E_mb = peak_formula(V_big, e00, kT)
log_b = -theta(E_big, V_big, e00) - E_big / kT + V_big / E0
gauss_b = np.sqrt(2 * np.pi * 2 * e00 * E_mb * np.tanh(a))
assert abs(gauss_b / trapezoid(np.exp(log_b), E_big) - 1) < 0.01


def net_current(U):
    tr = np.exp(-theta(E, V - U, e00))
    supply = np.exp((zeta - E) / kT) - np.exp((zeta - E - U) / kT)
    return scale * trapezoid(tr * supply, E)


dU = 1e-4
slope = (net_current(dU) - net_current(-dU)) / (2 * dU)
assert abs(slope * kT / J0 - 1) < 1e-3
rho = kT / J0
rho_gauss = kT / J0_gauss
rho_fd = kT / (scale * trapezoid(trans * expit((zeta - E) / kT), E))

# ---- distribution in total energy
E_t = np.linspace(1e-7, V, 8001)
cum = cumulative_trapezoid(np.exp(-theta(E_t, V, e00)), E_t, initial=0)
E_total = grid_peak(E_t[1:], np.log(cum[1:]) - E_t[1:] / kT)
assert abs(E_total - E_m - kT) < 0.25 * kT   # leading-order statement


# ---- Fermi-Dirac statistics
def fermi_peaks(V_, e_, z_, k_):
    one_way = maximum(lambda x: -theta(x, V_, e_)
                      + np.log(np.log1p(np.exp((z_ - x) / k_))), 1e-7, V_)
    cond = maximum(lambda x: -theta(x, V_, e_)
                   + np.log(expit((z_ - x) / k_)), 1e-7, V_)
    return one_way, cond


fd_one, fd_cond = fermi_peaks(V, e00, zeta, kT)

# ---- limits of validity: heavy and light doping
N_hi, N_lo = 1e20, 1e17
z_hi = fermi_level(N_hi, temp)
V_hi, e_hi = barrier + z_hi, e00_of(N_hi, m_t)
Em_hi = peak_formula(V_hi, e_hi, kT)
cond_hi = fermi_peaks(V_hi, e_hi, z_hi, kT)[1]
assert Em_hi < z_hi and cond_hi - Em_hi > kT
assert abs(cond_hi - z_hi) < 2 * kT


def over_share(V_, e_):
    x = np.linspace(1e-7, V_, 40001)
    under = trapezoid(np.exp(-theta(x, V_, e_) + (V_ - x) / kT), x)
    return kT / (kT + under)


V_lo = barrier + fermi_level(N_lo, temp)
e_lo = e00_of(N_lo, m_t)
theta_lo = float(theta(peak_formula(V_lo, e_lo, kT), V_lo, e_lo))
share, share_lo = over_share(V, e00), over_share(V_lo, e_lo)
assert share < 0.01 and share_lo > 0.2 and theta_lo < 1

# ---- wave equation through the barrier into a model metal (free mass)
depth = 5.0       # metal band bottom below the bulk conduction edge, eV


def wave_transmission(en, V_, W_, depth_, slices=1500):
    d = W_ / slices
    km = np.sqrt((en + depth_) / H2M)        # metal wavenumber over mass
    kb = np.sqrt(en * m_t / H2M) / m_t       # bulk wavenumber over mass
    psi = np.ones(len(en), complex)
    der = -1j * km                           # derivative over mass
    for j in range(slices):
        phi = V_ * (1 - (j + 0.5) / slices)**2
        kap = np.sqrt((phi - en) * m_t / H2M + 1e-14 + 0j)
        ch, sh = np.cosh(kap * d), np.sinh(kap * d)
        psi, der = (ch * psi + m_t * sh / kap * der,
                    kap * sh / m_t * psi + ch * der)
    incident = (psi + 1j * der / kb) / 2
    return km / (kb * np.abs(incident)**2)


rel_shift, wall_ratio = {}, {}
for lam in (1, 4, 16):
    Vl, Wl, Dl = lam * V, W * np.sqrt(lam), lam * depth
    en = np.linspace(0.05, 0.95, 601) * Vl
    tw = wave_transmission(en, Vl, Wl, Dl)
    Eml = peak_formula(Vl, e00, kT)
    rel_shift[lam] = grid_peak(en, np.log(tw) - en / kT) / Eml - 1
    ka = np.sqrt((Vl - Eml) * m_t / H2M) / m_t
    km = np.sqrt((Eml + Dl) / H2M)
    wall = 4 * ka * km / (ka**2 + km**2)
    exact = wave_transmission(np.array([Eml]), Vl, Wl, Dl)[0]
    wall_ratio[lam] = exact / (wall * np.exp(-theta(Eml, Vl, e00)))
    if lam == 1:
        wall_example = wall
assert abs(rel_shift[1]) < 0.08
assert abs(rel_shift[16]) < 0.4 * abs(rel_shift[4])
# the next WKB order is about E00/(V-E), several percent in the example
assert abs(wall_ratio[1] - 1) < 0.15 and abs(wall_ratio[4] - 1) < 0.06
E_wave = E_m * (1 + rel_shift[1])


# ---- mobile-electron tail: first integral of Poisson's equation
def tail_slope(En):
    def f(t):
        p = En + t * t
        return 1 / np.sqrt(p - kT * (1 - np.exp(-p / kT)))
    return quad(f, 0, np.sqrt(V - En))[0] / e00 - 1 / kT


E_tail = brentq(tail_slope, 0.02, V - 1e-6)
E_tail_formula = kT + (V - kT) / np.cosh(a)**2
assert abs(E_tail - E_tail_formula) < 1e-3

# ---- image force added to the parabola
coulomb = q / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
x = np.linspace(1e-4, W, 20001)
phi_im = V * (1 - x / W)**2 - coulomb / (4 * eps_r * x)
top = phi_im.max()
E_i = np.linspace(0.02, top - 0.005, 250)
th_i = np.array([2 * trapezoid(np.sqrt(np.maximum(phi_im - e, 0)
                                       * m_t / H2M), x) for e in E_i])
E_image = grid_peak(E_i, -th_i - E_i / kT)
gain = np.exp(-np.interp(E_m, E_i, th_i) + theta_m)

# ---- heavy-mass valleys and higher temperature
e_heavy = e00_of(N, m_l)
E_heavy = peak_formula(V, e_heavy, kT)
I_heavy = trapezoid(np.exp(-theta(E, V, e_heavy) - E / kT), E)
I_light = trapezoid(trans * np.exp(-E / kT), E)
ratio_heavy = 2 * m_t * I_heavy / (m_par * I_light)
kT4 = thermal(400.0)
V4 = barrier + fermi_level(N, 400.0)
E_400 = peak_formula(V4, e00, kT4)

print(f"Barrier height (rough): {barrier:.2f} eV")
print(f"Doping: {N:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Light, heavy normal mass: {m_t:.2f}, {m_l:.2f} m0")
print(f"Temperature: {temp:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"Fermi level minus bulk edge: {zeta:.4f} eV")
print(f"Band bending V: {V:.4f} eV")
print(f"Depletion width W: {W:.2f} nm")
print(f"Interface field 2V/W: {20 * V / W:.3f} MV/cm")
print(f"E00: {e00:.5f} eV")
print(f"E00/kT: {a:.4f}")
print(f"cosh^2(E00/kT): {np.cosh(a)**2:.4f}")
print(f"Peak energy E_m: {E_m:.4f} eV")
print(f"Peak above Fermi level: {(E_m - zeta) / kT:.2f} kT")
print(f"Largest peak error in scan: {worst:.1e} eV")
print(f"Gaussian width sigma: {sigma:.4f} eV")
print(f"Action theta at peak: {theta_m:.3f}")
print(f"E0: {E0:.5f} eV")
print(f"Total exponent V/E0: {V / E0:.3f}")
print(f"Richardson constant, 4 valleys: {A_star:.1f} A/cm2K2")
print(f"One-way current, quadrature: {J0:.4f} A/cm2")
print(f"One-way current, Gaussian: {J0_gauss:.4f} A/cm2")
print(f"Contact resistivity, quadrature: {rho:.5f} ohm cm2")
print(f"Contact resistivity, Gaussian: {rho_gauss:.5f} ohm cm2")
print(f"Contact resistivity, Fermi-Dirac: {rho_fd:.5f} ohm cm2")
print(f"Finite-bias slope times kT/J0: {slope * kT / J0:.6f}")
print(f"Peak in total energy: {E_total:.4f} eV")
print(f"Total-energy shift: {(E_total - E_m) / kT:.3f} kT")
print(f"Fermi-Dirac one-way peak: {fd_one:.4f} eV")
print(f"Fermi-Dirac conductance peak: {fd_cond:.4f} eV")
print(f"Over-barrier share, example: {share:.2e}")
print(f"Light doping {N_lo:.0e} cm^-3: theta at peak {theta_lo:.3f}")
print(f"Light doping over-barrier share: {share_lo:.3f}")
print(f"Heavy doping {N_hi:.0e} cm^-3: Fermi level {z_hi:.4f} eV")
print(f"Heavy doping formula peak: {Em_hi:.5f} eV")
print(f"Heavy doping conductance peak: {cond_hi:.4f} eV")
print(f"Model metal band depth: {depth:.1f} eV")
print(f"Wave-equation peak: {E_wave:.4f} eV")
print(f"Wall prefactor at E_m: {wall_example:.3f}")
for lam in (1, 4, 16):
    print(f"V x {lam}: relative peak shift {rel_shift[lam]:.5f}")
    print(f"V x {lam}: wave T / (wall x WKB) {wall_ratio[lam]:.4f}")
print(f"Peak with mobile-electron tail: {E_tail:.4f} eV")
print(f"Tail formula: {E_tail_formula:.4f} eV")
print(f"Barrier top with image force: {top:.4f} eV")
print(f"Peak with image force: {E_image:.4f} eV")
print(f"Image-force gain of T at E_m: {gain:.2f} times")
print(f"Heavy valleys: E00 {e_heavy:.5f} eV, peak {E_heavy:.4f} eV")
print(f"Heavy/light valley current: {ratio_heavy:.4f}")
print(f"At 400 K: V {V4:.4f} eV, peak {E_400:.4f} eV")
print(f"Mean dopant spacing N^(-1/3): {N**(-1 / 3) * 1e7:.2f} nm")
print("no test failed")
```

Output:

```
Barrier height (rough): 0.65 eV
Doping: 5.0e+18 cm^-3
Relative permittivity: 11.7
Light, heavy normal mass: 0.19, 0.92 m0
Temperature: 300 K
kT: 0.02585 eV
Fermi level minus bulk edge: -0.0424 eV
Band bending V: 0.6076 eV
Depletion width W: 12.54 nm
Interface field 2V/W: 0.969 MV/cm
E00: 0.02784 eV
E00/kT: 1.0771
cosh^2(E00/kT): 2.6842
Peak energy E_m: 0.2264 eV
Peak above Fermi level: 10.40 kT
Largest peak error in scan: 7.2e-09 eV
Gaussian width sigma: 0.0999 eV
Action theta at peak: 8.529
E0: 0.03515 eV
Total exponent V/E0: 17.286
Richardson constant, 4 valleys: 201.0 A/cm2K2
One-way current, quadrature: 1.0343 A/cm2
One-way current, Gaussian: 1.0591 A/cm2
Contact resistivity, quadrature: 0.02499 ohm cm2
Contact resistivity, Gaussian: 0.02441 ohm cm2
Contact resistivity, Fermi-Dirac: 0.02503 ohm cm2
Finite-bias slope times kT/J0: 1.000001
Peak in total energy: 0.2517 eV
Total-energy shift: 0.980 kT
Fermi-Dirac one-way peak: 0.2264 eV
Fermi-Dirac conductance peak: 0.2264 eV
Over-barrier share, example: 2.10e-04
Light doping 1e+17 cm^-3: theta at peak 0.297
Light doping over-barrier share: 0.323
Heavy doping 1e+20 cm^-3: Fermi level 0.0652 eV
Heavy doping formula peak: 0.00019 eV
Heavy doping conductance peak: 0.0553 eV
Model metal band depth: 5.0 eV
Wave-equation peak: 0.2207 eV
Wall prefactor at E_m: 1.791
V x 1: relative peak shift -0.02494
V x 1: wave T / (wall x WKB) 0.9978
V x 4: relative peak shift -0.00673
V x 4: wave T / (wall x WKB) 1.0001
V x 16: relative peak shift -0.00178
V x 16: wave T / (wall x WKB) 1.0000
Peak with mobile-electron tail: 0.2426 eV
Tail formula: 0.2426 eV
Barrier top with image force: 0.4997 eV
Peak with image force: 0.2304 eV
Image-force gain of T at E_m: 2.49 times
Heavy valleys: E00 0.01265 eV, peak 0.4825 eV
Heavy/light valley current: 0.0019
At 400 K: V 0.5779 eV, peak 0.3197 eV
Mean dopant spacing N^(-1/3): 5.85 nm
no test failed
```
